# How Heavy Interface Doping Reverses Rectification in a Schottky Contact

## A contact that does not rectify

Take a metal on an n-type semiconductor. Let $F(V)$ be the one-way electron flux from semiconductor to metal, with bias $V>0$ in the forward direction. At equilibrium the opposite flux has the same size. Under bias it is smaller by the factor $e^{-V/kT}$, as shown below. Suppose that $F=F_0e^{V/2kT}$. The net current is then

$$J=F_0e^{V/2kT}\left(1-e^{-V/kT}\right)=2F_0\sinh\frac{V}{2kT},$$

which has the same size for both signs of $V$: the contact does not rectify.

If instead $F=F_0e^{V/kT}$, as for emission over a thick barrier, then $J=F_0(e^{V/kT}-1)$. This is the ordinary diode, whose reverse current saturates. If $F$ grows more slowly than $e^{V/2kT}$, the reverse current is the larger one. With $F\propto e^{V/3kT}$ the forward exponent is $V/3kT$ and the reverse exponent $2V/3kT$.

Doping matters because it thins the barrier. Electrons then tunnel through it well below its top, and the forward flux responds less to bias. Detailed balance gives to the reverse branch what the forward branch has lost.

## Why the two slopes add up to $1/kT$

The algebra uses atomic units, so $V$ is also an energy, and the permittivity is $\varepsilon=\varepsilon_r/4\pi$. Electrons are taken to cross elastically, in one step, between two reservoirs, each with its own Fermi level.

The transmission is the same in both directions. Let a wave from the metal have transmitted amplitude $t$, and a wave from the semiconductor $t'$. The quantity $(\psi_1\psi_2'-\psi_1'\psi_2)/m$ formed from the two solutions does not depend on position. Its values on the two sides are $-2iv_mt'$ and $-2iv_st$, with $v_m$ and $v_s$ the velocities in metal and semiconductor. Hence $v_mt'=v_st$, and the flux transmissions $|t|^2v_s/v_m$ and $|t'|^2v_m/v_s$ are equal.

Forward bias puts the semiconductor Fermi level $V$ above that of the metal. Since $f/(1-f)=e^{-(E-\mu)/kT}$ on each side,

$$\frac{f_s(1-f_m)}{f_m(1-f_s)}=e^{(\mu_s-\mu_m)/kT}=e^{V/kT}.$$

This ratio is the same at every energy, so it is also the ratio of the total one-way fluxes:

$$J(V)=F(V)\left(1-e^{-V/kT}\right),\qquad |J(-V)|=F(-V)\left(e^{V/kT}-1\right).$$

Dividing the second by the first gives

$$R(V)\equiv\frac{|J(-V)|}{J(V)}=e^{V/kT}\,\frac{F(-V)}{F(V)}. \tag{1}$$

If $\ln F$ is a straight line of slope $1/E_0$ through zero bias, then for $V\gg kT$ the forward slope of $\ln|J|$ is $1/E_0$ and the reverse slope is $1/kT-1/E_0$. The barrier now has to supply $E_0$.

## The tunnelling exponent

Let the donor density $N$ be uniform over the whole depletion layer. For electron energy, Poisson's equation reads $E_c''=N/\varepsilon$. With zero slope at the depletion edge $z=w$, and energies counted from the bulk band edge,

$$E_c(z)=U\left(1-\frac zw\right)^2,\qquad w=\sqrt{\frac{2\varepsilon U}{N}},\qquad U=\phi-\xi-V.$$

Here $\phi$ is the barrier above the metal Fermi level, and $\xi$ is the bulk band edge minus the bulk Fermi level. The bulk band edge lies $V+\xi$ above the metal Fermi level, which gives $U$.

For normal energy $e=aU$, the WKB transmission is $P=e^{-S}$. With $s=1-z/w$,

$$S=2w\sqrt{2mU}\int_{\sqrt a}^{1}\sqrt{s^2-a}\,ds .$$

The integral is $\tfrac12\left[s\sqrt{s^2-a}-a\ln(s+\sqrt{s^2-a})\right]$ between its limits. Write $r=\sqrt{1-a}$ and note that $\ln[(1+r)/\sqrt a]=\operatorname{artanh}r$. The prefactor is $w\sqrt{2mU}=2U\sqrt{m\varepsilon/N}$. Therefore

$$S=\frac{U}{E_{00}}\left(r-a\operatorname{artanh}r\right),\qquad E_{00}=\frac12\sqrt{\frac{N}{m\varepsilon}}. \tag{2}$$

Heavier doping raises $E_{00}$ and lowers the exponent.

## The energy at which electrons cross

The density of transverse states is constant in energy, so integrating each Fermi function over transverse energy gives a logarithm:

$$J=A^*T^2\int_0^\infty\frac{de}{kT}\,P(e)\,\ln\frac{1+e^{-(e+\xi)/kT}}{1+e^{-(e+\xi+V)/kT}}. \tag{3}$$

$A^*$ is the Richardson constant. Where the important energies lie several $kT$ above both Fermi levels, the logarithm becomes $e^{-(e+\xi)/kT}(1-e^{-V/kT})$. Comparison with $J=F(1-e^{-V/kT})$ gives

$$F=A^*T^2e^{-\xi/kT}\int_0^\infty\frac{de}{kT}\,e^{-h(e)},\qquad h=\frac{e}{kT}+S(e).$$

To minimize $h$, use $dr/da=-1/2r$ and $1-r^2=a$, so that $d(\operatorname{artanh}r)/da=-1/(2ra)$. Then

$$\frac{dS}{de}=\frac1{E_{00}}\left(-\frac1{2r}-\operatorname{artanh}r+\frac1{2r}\right)=-\frac{\operatorname{artanh}r}{E_{00}} .$$

Setting $h'=0$ gives $\operatorname{artanh}r=x$ with $x=E_{00}/kT$. Hence $r=\tanh x$, and the peak lies at $e=U/\cosh^2x$. At the peak the terms $aU/kT$ and $-aUx/E_{00}$ cancel, which leaves

$$h_{\min}=\frac{U\tanh x}{E_{00}}\equiv\frac{U}{E_0}.$$

The second derivative is $h''=1/(2raUE_{00})$. The Gaussian integral $\sqrt{2\pi/h''}$ then gives

$$F=A^*T^2\,\frac{\sqrt{4\pi E_{00}U\tanh x}}{kT\cosh x}\,\exp\left(-\frac{\xi}{kT}-\frac{U}{E_0}\right). \tag{4}$$

Since $U$ falls by one unit per unit of $V$, $d\ln F/dV=1/E_0-1/(2U)$. For $V\gg kT$ the slopes of $\ln|J|$ are

$$\text{forward: }\frac{\tanh x}{E_{00}}-\frac1{2U},\qquad \text{reverse: }\frac1{kT}-\frac{\tanh x}{E_{00}}+\frac1{2U}, \tag{5}$$

each with $U$ at its own bias.

For a barrier much higher than $kT$ the terms in $1/U$ drop out. The reverse slope is then the larger when

$$\frac{\tanh x}{x}<\frac12 .$$

The left side falls steadily, because its derivative is $(2x-\sinh2x)/(2x^2\cosh^2x)<0$. There is thus one crossing, at $x=1.915$, where $E_0=2kT$: the symmetric contact of the opening.

Equation (3), integrated numerically for $\phi=2000\,kT$ and biases between 10 and 20 $kT$, gives slopes times $kT$ of 0.761 forward and 0.239 reverse at $x=1$. At $x=2.2$ they are 0.443 and 0.557, so the order has reversed.

## Where the slope law stops

The reverse law needs the peak to lie above the metal Fermi level, which at reverse bias $V$ is $V-\xi$ above the bulk band edge. With $U=\phi-\xi+V$ the condition is

$$\frac{\phi+(V-\xi)}{\cosh^2x}>V-\xi\quad\Longrightarrow\quad V<\frac{\phi}{\sinh^2x}+\xi. \tag{6}$$

At the crossing, $\tanh^2x=0.917$ and $\sinh^2x=0.917/0.083\approx11$, so the window is about $\phi/11+\xi$. It shrinks quickly with further doping. Because the peak has a width, the law fails gradually even before this edge.

Well beyond the window, electrons tunnel close to the higher of the two Fermi levels. In reverse they spread below it over an energy of about $E_{00}/\operatorname{artanh}r$, which at low temperature can be many $kT$. The limit $T\to0$ with $\xi=0$ shows what then happens. In forward bias $e=0$, and $S=(\phi-V)/E_{00}$. In reverse $e=V$ and $U=\phi+V$, so equation (2) gives

$$S_{\rm rev}=\frac1{E_{00}}\left[\sqrt{\phi(\phi+V)}-V\operatorname{artanh}\sqrt{\frac{\phi}{\phi+V}}\right].$$

Let $v=V/\phi\ll1$. The root is $\phi(1+v/2)$ and the inverse hyperbolic tangent is $\tfrac12\ln(4/v)$, to leading order. Apart from prefactors,

$$\ln R\approx S_{\rm fwd}-S_{\rm rev}\approx\frac{\phi v}{E_{00}}\left[\frac12\ln\frac4v-\frac32\right].$$

This is positive for $v<4e^{-3}\approx0.2$; without the expansion the limit is 0.23. The reverse current therefore leads at low bias, and the exponents alone would bring back ordinary rectification at between a fifth and a quarter of the barrier. The prefactors can shift this a long way: at $\xi=0$ the forward current falls as $T^2$, while the reverse current tends to a constant. For the germanium barrier of the next section with $2\times10^{18}$ cm⁻³ donors, equation (3) with $\xi=0$ puts the return at $0.24\phi$ at 77 K, $0.48\phi$ at 20 K and $0.65\phi$ at 4 K; with the actual Fermi level it lies at $0.21\phi$, $0.31\phi$ and $0.32\phi$. Forward bias lowers the barrier seen by the tunnelling electron one for one. Reverse bias leaves its height at $\phi$ and merely thins it, with diminishing effect.

## How large: germanium at 77 K

Consider a contact on (100) n-type germanium with rough typical values: $\phi=0.60$ eV, $\varepsilon_r=16$, and masses 1.6 along and 0.08 across each valley. All four valleys make the same angle with the (100) normal, so

$$\frac1m=\frac{1}{3(1.6)}+\frac{2}{3(0.08)}=8.54,\qquad m=0.117 .$$

At 77 K, $kT=0.00664$ eV and $\phi/kT\approx90$. The read bias is held at 0.04 V while the donor density changes.

For $N=2\times10^{18}$ cm⁻³, $E_{00}=0.0192$ eV and $x=2.89$. The forward slope of the law is $0.994/0.0192=51.8$ V⁻¹. The two slopes sum to $1/kT=150.7$ V⁻¹, so the reverse slope is 98.9 V⁻¹. With $U=0.606$ eV at zero bias, equations (1) and (4) predict

$$R=e^{0.04(98.9-51.8)}\sqrt{\frac{0.606+0.04}{0.606-0.04}}\approx7.0 .$$

The full integral (3) gives 2.0. The main reason is equation (6), which allows the reverse law up to about 0.001 V here, far below the read bias.

| $N$ (cm⁻³) | $x$ | $R$, slope law | $R$, full integral |
|---|---|---|---|
| $2\times10^{17}$ | 0.91 | 0.032 | 0.032 |
| $1\times10^{18}$ | 2.04 | 1.5 | 1.1 |
| $2\times10^{18}$ | 2.89 | 7.0 | 2.0 |
| $4\times10^{18}$ | 4.09 | 23 | 2.2 |

At this read bias the slope law finds the onset well. It puts the crossing at $8.8\times10^{17}$ cm⁻³, and the full integral puts equal currents at $9.5\times10^{17}$ cm⁻³. It is a poor guide to the size of the reversal beyond that point.

At $2\times10^{18}$ cm⁻³ the currents are $1.9\times10^{-6}$ A/cm² forward and $3.8\times10^{-6}$ A/cm² reverse. A contact of $10^{-4}$ cm² would carry 0.19 and 0.38 nA. Ordinary rectification returns above 0.12 V. The estimate $0.2\phi$ gives the same figure, but it drops temperature, degeneracy, prefactors and higher terms in $v$, so such close agreement is partly luck.

## What the model leaves out

The largest correction found is the band structure inside the gap. Equation (2) uses a single parabolic band. An electron that keeps its transverse crystal momentum decays between the conduction and valence bands at the same L point, which lie about 2.0 eV apart. The smaller indirect gap, 0.73 eV, joins states of different crystal momentum and is not the one that counts for this elastic path. The model also omits the light Γ valley (roughly 0.15 eV above L, mass 0.04, direct gap 0.89 eV). Its elastic current is negligible at $2\times10^{18}$ cm⁻³ but adds about 70% to the two-band reverse current at $2\times10^{17}$ cm⁻³. An electron that changes transverse momentum on a phonon or a donor can also cross through the Γ gap states, where the exponent $S$ at $2\times10^{18}$ cm⁻³ is about 17 instead of 28. The rate of that path is not computed, and it could exceed the currents given here. A two-band model multiplies $\kappa^2$, the squared decay constant, by $1-D/E_g$, where $D$ is the depth below the conduction band. With $E_g=2.0$ eV this raises $R$ from 2.0 to 2.9. Putting in the indirect gap would give 8.3, a large overestimate.

The limit $T\to0$, $\xi=0$ shows why. Changing the variable from $z$ to $D$ gives

$$S_{\rm fwd}=\frac1{E_{00}}\int_0^{\phi-V}\sqrt{1-\frac D{E_g}}\,dD .$$

The forward slope near zero bias is then $\sqrt{1-0.60/2.0}\approx0.84$ of its one-band value. In reverse the integrand gains the factor $\sqrt{D/(D+V)}$ and the upper limit stays at $\phi$. Bias acts most strongly at small $D$, where the two-band factor is near one, so the reverse branch loses less.

Other changes, made one at a time at the same doping and read bias, are smaller:

- The image force lowers the barrier top by about 0.07 eV at zero bias, but moves $R$ only to 1.9.
- Solving the wave equation instead of using WKB, with a free-electron metal 5 eV deep, gives 1.8.
- The three oblique valleys of a (111) surface have mass 0.089 and give 2.4.
- Keeping the tail of free electrons at the depletion edge in Poisson's equation, instead of a sharp edge, gives 2.4. It also halves the forward current and moves the return of ordinary rectification from 0.12 to 0.14 V.

Impact ionization is not a concern at this read bias. In reverse the metal Fermi level lies 0.046 eV above the bulk band edge, far below the gap energy that impact ionization needs, although the peak field is 0.52 MV/cm already at zero bias. The voltage drop in one micrometre of semiconductor is negligible. Donor graininess is not: the mean spacing is 8 nm in a depletion layer of 23 nm. Uniform charge is thus a coarse average, and the effect of thin spots has not been computed.

The effect is much weaker at room temperature. The same contact at 300 K has $R=0.37$, which is ordinary rectification. Since $x\propto\sqrt N/T$, the slope law moves the crossing to $8.8\times10^{17}(300/77)^2\approx1.3\times10^{19}$ cm⁻³. Yet in a nine-point scan from $5\times10^{18}$ to $10^{20}$ cm⁻³, the largest one-band ratio at 0.04 V is 1.05, hardly a reversal.

The barrier and masses used here are rough values, and 77 K is a cryogenic operating point. Real contacts break the one-band assumption, which moves the ratio by about half in the estimate above, so 2.0 is not a prediction for a measured diode. In oxide memory cells, where oxygen vacancies can act as donors, electrons may also cross through traps. Equation (2) does not describe that path, and its size is not estimated here.

## What to do about it

**Estimate the onset.** Setting $E_{00}=1.915\,kT$ in equation (2) gives, in atomic units,

$$N\approx14.7\,m\,\varepsilon\,(kT)^2 .$$

A material with ten times the product $m\varepsilon$ needs ten times the donors. The estimate needs a doped layer at least as thick as the depletion width, a barrier so high that the window at the crossing, about $\phi/11$, is well above $kT$, and a read bias inside that window. At 0.12 V, outside it, equation (3) puts the germanium onset at $1.9\times10^{18}$ cm⁻³, about twice the estimate. For the germanium contact $\phi/11$ is about $8\,kT$ at 77 K but only $2\,kT$ at 300 K, where hardly any reversal was found in the one-band model. The high barrier has a price: at the crossing the current contains a factor of roughly $e^{-\phi/2kT}$. At $10^{18}$ cm⁻³, 77 K and 0.04 V the germanium contact passes only about $4\times10^{-11}$ A/cm².

**Check the window before using the slopes.** If the read bias approaches or exceeds $\phi/\sinh^2x+\xi$, evaluate equation (3). Where the barrier is not small compared with the gap, use a two-band decay constant as well, with the gap taken at the transverse crystal momentum of the tunnelling electrons.

**Choose the read bias with the polarity in mind.** In the example, raising the donor density from $2\times10^{17}$ to $2\times10^{18}$ cm⁻³ changes $R$ at 0.04 V from 0.032 to 2.0. The change of polarity could not serve to read a state here, however. Equation (3) gives the lighter doping a forward current of only about $10^{-22}$ A/cm², far too small to measure, against $1.9\times10^{-6}$ A/cm² for the heavier one. Above 0.12 V, in the one-band model, both contacts rectify in the ordinary sense. Any motion of the donors themselves is outside the calculation.

**Use the slope sum as a diagnostic.** Well within the window and for $V\gg kT$, the measured forward and reverse slopes of $\ln|J|$ should add up to nearly $1/kT$. A clear departure suggests that the contact has left this regime, that another current path contributes, or that part of the bias drops outside the barrier. The germanium contact at 77 K is a poor candidate for this test. At 0.04 V equation (3) gives a sum of 151 V⁻¹ for $5\times10^{17}$ cm⁻³, as it should be, but a current of only $2\times10^{-16}$ A/cm². At $2\times10^{18}$ cm⁻³ the current is measurable, but the sum has fallen to 107 V⁻¹. A useful test needs a smaller $\phi/E_0$ with the bias still well within the window. The numerical output lists the slopes of the law for each doping; these add up to $1/kT$ by construction.

## Computed results

```
slope crossing E00/kT, high-barrier law: 1.9150
phi=2000kT, x=1.000: slopes*kT fwd 0.7613, rev 0.2387
phi=2000kT, x=1.915: slopes*kT fwd 0.4998, rev 0.5003
phi=2000kT, x=2.200: slopes*kT fwd 0.4433, rev 0.5567
equal currents at 4kT bias, phi=100kT: x=1.9447
equal currents at 4kT bias, phi=400kT: x=1.9093
equal currents at 4kT bias, phi=2000kT: x=1.9139
Ge inputs: phi 0.60 eV, eps_r 16, T 77 K
masses/m0: long 1.6, trans 0.08, (100) 0.1171
kT 0.00664 eV, phi/kT 90.4, read bias 0.04 V
N=2e+17 cm^-3: E00 0.00607 eV, x 0.914, xi 0.01217 eV
  slopes fwd 119.2, rev 31.5 1/V; law edge 0.5594 V
  |Jrev|/Jfwd: TFE law 0.032, full integral 0.032
N=1e+18 cm^-3: E00 0.01357 eV, x 2.044, xi 0.00009 eV
  slopes fwd 71.3, rev 79.4 1/V; law edge 0.0417 V
  |Jrev|/Jfwd: TFE law 1.480, full integral 1.077
N=2e+18 cm^-3: E00 0.01918 eV, x 2.891, xi -0.00623 eV
  slopes fwd 51.8, rev 98.9 1/V; law edge 0.0012 V
  |Jrev|/Jfwd: TFE law 7.029, full integral 1.991
N=4e+18 cm^-3: E00 0.02713 eV, x 4.089, xi -0.01418 eV
  slopes fwd 36.8, rev 113.9 1/V; law edge -0.0135 V
  |Jrev|/Jfwd: TFE law 23.256, full integral 2.243
(a negative law edge means no reverse TFE window)
crossing donors, slope law: 8.774e+17 cm^-3
crossing donors, full integral at read bias: 9.523e+17 cm^-3
Below: N=2e+18 cm^-3
ordinary rectification returns above 0.1232 V
J forward 1.920e-06, reverse 3.824e-06 A/cm^2
A* 142.2 A/(cm^2 K^2)
depletion width 23.15 nm, peak field 0.524 MV/cm
ratio, base model: 1.991
ratio, image force: 1.929 (lowering 0.0687 eV)
ratio, two-band with gap 0.73 eV: 8.261
ratio, wave equation (metal depth 5 eV): 1.820
ratio, (111) oblique valleys, mass 0.0894: 2.400
ratio, same donors at 300 K: 0.3654
300 K scan, N 5e+18 to 1e+20 cm^-3:
  largest ratio one-band 1.050 at N=4.73e+19
  largest ratio two-band (gap 0.66 eV) 1.775 at N=1.54e+19
donor spacing 7.94 nm
metal Fermi level above bulk band edge at reverse read: 0.0462 eV
series drop over 1000 nm, mobility 1000 cm2/Vs: 1.2e-12 V
```
